# Classical energies of triangular and square Wigner lattices by Ewald summation: test program

```python
"""Classical energy of planar Wigner lattices in a uniform neutralizing background.

Result under test: energy per electron E = (e^2/2) Phi, with
  Phi = sqrt(n) * (-4 + 2 S),  S = sum over sites x != 0 of erfc(sqrt(pi) x)/x,
which is about -2.212/rs Ry (triangular) and -2.200/rs Ry (square).
Symbols: n = electrons per area, x = sqrt(n) R, pi n (rs a_B)^2 = 1,
Phi = potential at a site from all other electrons and the background, divided
by the electron's own charge -e. Lattice work uses n = 1, e = 1.
Rows of a 'cell' array are the two primitive vectors, cell area 1.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc, erfcx, j0, y0, struve

SQPI = np.sqrt(np.pi)
SPACING = np.sqrt(2 / np.sqrt(3))          # triangular spacing at n = 1
CELLS = {
    "triangular": SPACING * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]]),
    "square": np.eye(2),
}


def lattice_points(cell, m, with_origin=False):
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    idx = np.column_stack([i.ravel(), j.ravel()])
    if not with_origin:
        idx = idx[np.any(idx != 0, axis=1)]
    return idx @ cell


def reciprocal(cell):
    return 2 * np.pi * np.linalg.inv(cell).T


def site_potential(cell, alpha=SQPI):
    """Ewald form with free splitting parameter alpha."""
    area = abs(np.linalg.det(cell))
    r = np.linalg.norm(lattice_points(cell, 12), axis=1)
    g = np.linalg.norm(lattice_points(reciprocal(cell), 12), axis=1)
    return (np.sum(erfc(alpha * r) / r)
            + 2 * np.pi / area * np.sum(erfc(g / (2 * alpha)) / g)
            - 2 * alpha / SQPI - 2 * SQPI / (area * alpha))


def regularized_sum(cell, height=0.0):
    """Sites minus background for 1/sqrt(r^2+height^2), Gaussian cutoff -> 0."""
    r2 = np.sum(lattice_points(cell, 150) ** 2, axis=1)
    values = []
    for eps in (0.1, 0.05):
        sites = np.sum(np.exp(-eps**2 * r2) / np.sqrt(r2 + height**2))
        values.append(sites - np.pi**1.5 / eps * erfcx(eps * height))
    return (4 * values[1] - values[0]) / 3


def epstein(name, s):
    """Analytically continued sum of R^(-2s) from Dirichlet series."""
    s = mp.mpf(s)
    if name == "square":
        series = mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4)
        return float(4 * mp.zeta(s) * series / mp.mpf(4)**s)
    series = mp.zeta(s, mp.mpf(1) / 3) - mp.zeta(s, mp.mpf(2) / 3)
    return float(6 * mp.zeta(s) * series / mp.mpf(3)**s / SPACING**(2 * s))


def cluster_energy(cell, size):
    """Full Coulomb energy of size x size electrons on a finite background."""
    a1, a2 = cell
    i, j = np.meshgrid(np.arange(1 - size, size), np.arange(1 - size, size))
    i, j = i.ravel(), j.ravel()
    keep = (i != 0) | (j != 0)
    i, j = i[keep], j[keep]
    dist = np.linalg.norm(np.outer(i, a1) + np.outer(j, a2), axis=1)
    electron_electron = 0.5 * np.sum((size - abs(i)) * (size - abs(j)) / dist)
    u, v = np.meshgrid(np.arange(size) + 0.5, np.arange(size) + 0.5)
    sites = np.outer(u.ravel(), a1) + np.outer(v.ravel(), a2)
    corners = size * np.array([0 * a1, a1, a1 + a2, a2])
    potential = np.zeros(len(sites))
    for k in range(4):                      # potential of a charged polygon
        start, end = corners[k], corners[(k + 1) % 4]
        t = (end - start) / np.linalg.norm(end - start)
        d = t[0] * (sites[:, 1] - start[1]) - t[1] * (sites[:, 0] - start[0])
        potential += d * (np.arcsinh((end - sites) @ t / d)
                          - np.arcsinh((start - sites) @ t / d))
    node, weight = np.polynomial.legendre.leggauss(60)
    node, weight = (node + 1) / 2, weight / 2
    self_integral = 0.0
    for sign in (1, -1):
        for p, q in ((a1, a2), (a2, a1)):
            length = np.linalg.norm(p + sign * np.outer(node, q), axis=1)
            self_integral += 2 * np.sum(weight * (0.5 - node / 6) / length)
    return electron_electron - potential.sum() + 0.5 * size**3 * self_integral


def dynamical_matrix(cell, q):
    """Force-constant matrices m*D(q), unit e^2 n^(3/2), by Ewald splitting."""
    a = SQPI
    vec = lattice_points(cell, 6)
    r = np.linalg.norm(vec, axis=1)
    gauss = 2 * a / SQPI * np.exp(-(a * r)**2)
    first = -erfc(a * r) / r**2 - gauss / r
    second = 2 * erfc(a * r) / r**3 + gauss * (2 / r**2 + 2 * a**2)
    unit = vec / r[:, None]
    outer = unit[:, :, None] * unit[:, None, :]
    hess = ((second - first / r)[:, None, None] * outer
            + (first / r)[:, None, None] * np.eye(2))
    real = np.einsum("kp,pij->kij", 1 - np.cos(q @ vec.T), hess)

    def long_range(k):
        size = np.linalg.norm(k, axis=-1)
        factor = 2 * np.pi * erfc(size / (2 * a)) / size
        return np.einsum("...p,...pi,...pj->...ij", factor, k, k)

    b = reciprocal(cell)
    shifted = q[:, None, :] + lattice_points(b, 6, True)[None, :, :]
    return real + long_range(shifted) - long_range(lattice_points(b, 6))


def zone_mesh(cell, m):
    f = (np.arange(m) + 0.5) / m
    u, v = np.meshgrid(f, f)
    return np.column_stack([u.ravel(), v.ravel()]) @ reciprocal(cell)


# ---- Fourier transform of the short-range part of 1/r
for g_test in (1.3, 5.0):
    numeric = quad(lambda r: erfc(SQPI * r) * j0(g_test * r), 0, 6)[0]
    assert abs(numeric - erf(g_test / (2 * SQPI)) / g_test) < 1e-9

# ---- static energies, each by several independent roads
phi, coef = {}, {}
for name, cell in CELLS.items():
    x = np.linalg.norm(lattice_points(cell, 8), axis=1)
    terms = erfc(SQPI * x) / x
    S = terms.sum()
    phi[name] = -4 + 2 * S
    coef[name] = -2 / SQPI * (2 - S)
    for alpha in (0.7 * SQPI, SQPI, 1.4 * SQPI):
        assert abs(site_potential(cell, alpha) - phi[name]) < 1e-10
    direct = regularized_sum(cell)
    zeta_value = epstein(name, 0.5)
    assert abs(direct - phi[name]) < 1e-5
    assert abs(zeta_value - phi[name]) < 1e-10
    sizes = np.array([10.0, 20.0, 40.0, 80.0])
    energies = [cluster_energy(cell, int(s)) for s in sizes]
    basis = np.column_stack([sizes**2, sizes, sizes**0, 1 / sizes])
    bulk = np.linalg.solve(basis, energies)[0]
    assert abs(bulk - phi[name] / 2) < 1e-6
    print(f"{name}: lattice sum S = {S:.8f}")
    for shell in np.unique(np.round(x, 8))[:3]:
        member = abs(x - shell) < 1e-6
        print(f"  shell x = {shell:.5f}, sites {member.sum()}, "
              f"part of S = {terms[member].sum():.3e}")
    print(f"  Phi/sqrt(n): Ewald {phi[name]:.8f}, direct {direct:.8f}, "
          f"zeta {zeta_value:.8f}")
    print(f"  E/(e^2 sqrt(n)): Ewald {phi[name]/2:.8f}, clusters {bulk:.8f}")
    print(f"  E*rs = {coef[name]:.6f} Ry")
gap_coef = coef["square"] - coef["triangular"]
assert abs(coef["triangular"] + 2.212) < 1e-3
assert abs(coef["square"] + 2.200) < 1e-3 and gap_coef > 0
print(f"gap*rs (square - triangular) = {gap_coef:.6f} Ry")
print(f"gap / |triangular energy| = {100*gap_coef/-coef['triangular']:.3f} %")

# ---- grid of Bravais shapes: second vector / first vector = (sx, sy)
scan = []
for sx in np.linspace(0, 0.5, 11):
    for sy in np.sqrt(1 - sx**2) + np.linspace(0, 1, 21):
        shape = np.array([[1, 0], [sx, sy]]) / np.sqrt(sy)
        scan.append((site_potential(shape), sx, sy))
best = min(scan)
assert abs(best[1] - 0.5) < 1e-9 and abs(best[2] - np.sqrt(0.75)) < 1e-9
print(f"shape scan: {len(scan)} lattices, lowest at ({best[1]:.4f}, {best[2]:.4f})")

# ---- shear and stretch curvature of the static energy, and phonons
# (second differences: the finite step shifts the curvatures by up to about 2e-4)
step = 0.01
shear_curv, stretch_curv = {}, {}
for name, cell in CELLS.items():
    def sheared(g):
        return site_potential(cell @ np.array([[1, 0], [g, 1]])) / 2

    def stretched(s):
        return site_potential(cell @ np.diag([np.exp(s), np.exp(-s)])) / 2

    shear_curv[name] = (sheared(step) - 2 * sheared(0) + sheared(-step)) / step**2
    stretch_curv[name] = (stretched(step) - 2 * stretched(0)
                          + stretched(-step)) / step**2
    q_small = 0.02
    mode = dynamical_matrix(cell, np.array([[0, q_small]]))[0, 0, 0] / q_small**2
    assert abs(mode - shear_curv[name]) < 1e-3
    q_test = np.array([[1.1, 2.3]])
    far = lattice_points(cell, 300)
    rr = np.linalg.norm(far, axis=1)
    far, rr = far[rr < 250], rr[rr < 250]
    w = (1 - np.cos(far @ q_test[0])) / rr**3
    brute = (3 * np.einsum("p,pi,pj->ij", w / rr**2, far, far)
             - w.sum() * np.eye(2) + np.pi / 250 * np.eye(2))
    assert np.max(abs(brute - dynamical_matrix(cell, q_test)[0])) < 1e-3
    print(f"{name}: d2E/dshear2 = {shear_curv[name]:.5f}, phonon {mode:.5f}, "
          f"d2E/dstretch2 = {stretch_curv[name]:.5f} e^2 sqrt(n)")
assert shear_curv["square"] < 0 < stretch_curv["square"]
assert shear_curv["triangular"] > 0 and stretch_curv["triangular"] > 0

zero_point = {}
for m in (24, 48):
    lam = np.linalg.eigvalsh(dynamical_matrix(CELLS["triangular"],
                                            zone_mesh(CELLS["triangular"], m)))
    assert lam.min() > 0
    zero_point[m] = np.pi**-0.75 * np.mean(np.sum(np.sqrt(lam), axis=1))
trace_mean = np.mean(lam.sum(axis=1))
inverse_cube = {name: epstein(name, 1.5) for name in CELLS}
assert abs(trace_mean - inverse_cube["triangular"]) < 1e-3
lam_sq = np.linalg.eigvalsh(dynamical_matrix(CELLS["square"],
                                           zone_mesh(CELLS["square"], 24)))
assert lam_sq.min() < 0
print(f"triangular mean trace = {trace_mean:.5f}, "
      f"sum 1/R^3 = {inverse_cube['triangular']:.5f} n^(3/2)")
print(f"lowest eigenvalue on the mesh: triangular {lam.min():.5f}, "
      f"square {lam_sq.min():.5f} e^2 n^(3/2)")
print(f"triangular zero-point*rs^1.5 = {zero_point[48]:.5f} Ry, "
      f"mesh shift 24->48 {zero_point[48]-zero_point[24]:.1e} Ry")

# ---- example: dilute electrons in a MoSe2-like layer, rough typical values
density_cm2, mass, kappa, temperature = 1e11, 0.7, 4.5, 0.1
polar_length_nm, gate_nm, impurity_nm = 5.0, 30.0, 30.0
root_n = np.sqrt(density_cm2 * 1e-14)                        # 1/nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9 * kappa / mass
rydberg = (const.physical_constants["Rydberg constant times hc in eV"][0]
           * 1e3 * mass / kappa**2)                          # meV
rs = 1 / (SQPI * root_n * bohr)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * kappa) * 1e12   # meV nm
kt = const.k * temperature / const.e * 1e3
kelvin_per_mev = const.e * 1e-3 / const.k
energy = {name: coef[name] * rydberg / rs for name in CELLS}
for name in CELLS:
    assert abs(energy[name] / (0.5 * coulomb * root_n * phi[name]) - 1) < 1e-6
gap = energy["square"] - energy["triangular"]
zero_mev = zero_point[48] * rydberg / rs**1.5

# layer polarizability: pair potential 2 pi/[q(1+r_star q)] in real space
r_star = polar_length_nm / kappa * root_n
shift = {}
for name, cell in CELLS.items():
    r = np.linalg.norm(lattice_points(cell, 120), axis=1)
    r = r[r < 100]
    pair = np.pi / (2 * r_star) * (struve(0, r / r_star) - y0(r / r_star))
    shift[name] = np.sum(pair - 1 / r)
polar_change = shift["square"] - shift["triangular"]
leading = -r_star**2 * (inverse_cube["square"] - inverse_cube["triangular"])
assert abs(polar_change / leading - 1) < 0.1    # next order is a few percent


def image_sum(cell, height):
    g = np.linalg.norm(lattice_points(reciprocal(cell), 12), axis=1)
    return np.sum(2 * np.pi / g * np.exp(-g * height))


for cell in CELLS.values():
    assert abs(image_sum(cell, 0.4) - 1 / 0.4 - regularized_sum(cell, 0.4)) < 1e-5
image_height = 2 * gate_nm * root_n
gate_change = -(image_sum(CELLS["square"], image_height)
                - image_sum(CELLS["triangular"], image_height))
spacing_nm = SPACING / root_n
impurity = coulomb * (1 / impurity_nm - 1 / np.hypot(impurity_nm, spacing_nm))
half_scale = 0.5 * coulomb * root_n

print(f"example: n = {density_cm2:.1e} cm^-2, m* = {mass} m_e, kappa = {kappa}, "
      f"T = {temperature} K")
print(f"effective Bohr radius = {bohr:.4f} nm, effective Ry = {rydberg:.2f} meV")
print(f"triangular spacing = {spacing_nm:.2f} nm, rs = {rs:.2f}")
print(f"triangular energy = {energy['triangular']:.4f} meV per electron")
print(f"square energy = {energy['square']:.4f} meV per electron")
print(f"gap = {gap:.4f} meV = {gap*kelvin_per_mev:.3f} K")
print(f"triangular zero-point energy = {zero_mev:.3f} meV")
print(f"thermal energy kT = {kt:.5f} meV")
print(f"classical coupling e^2 sqrt(pi n)/(kappa kT) = {coulomb*root_n*SQPI/kt:.0f}")
print(f"free-sheet Fermi energy (degeneracy 2) = {2*rydberg/rs**2:.3f} meV")
print(f"polarizability length r0 = {polar_length_nm} nm, r0/kappa = "
      f"{polar_length_nm/kappa:.3f} nm")
print(f"gap change by layer polarizability = {half_scale*polar_change:.2e} meV")
print(f"gap change by gate at {gate_nm:.0f} nm = {half_scale*gate_change:.2e} meV")
print(f"impurity at {impurity_nm:.0f} nm: variation over one spacing = "
      f"{impurity:.2f} meV")
print("all tests passed")
```

It prints:

```
triangular: lattice sum S = 0.03948421
  shell x = 1.07457, sites 6, part of S = 3.947e-02
  shell x = 1.86121, sites 6, part of S = 9.931e-06
  shell x = 2.14914, sites 6, part of S = 1.999e-07
  Phi/sqrt(n): Ewald -3.92103158, direct -3.92103192, zeta -3.92103158
  E/(e^2 sqrt(n)): Ewald -1.96051579, clusters -1.96051579
  E*rs = -2.212205 Ry
square: lattice sum S = 0.04986754
  shell x = 1.00000, sites 4, part of S = 4.876e-02
  shell x = 1.41421, sites 4, part of S = 1.111e-03
  shell x = 2.00000, sites 4, part of S = 1.070e-06
  Phi/sqrt(n): Ewald -3.90026492, direct -3.90026529, zeta -3.90026492
  E/(e^2 sqrt(n)): Ewald -1.95013246, clusters -1.95013246
  E*rs = -2.200489 Ry
gap*rs (square - triangular) = 0.011716 Ry
gap / |triangular energy| = 0.530 %
shape scan: 231 lattices, lowest at (0.5000, 0.8660)
triangular: d2E/dshear2 = 0.24501, phonon 0.24506, d2E/dstretch2 = 0.98024 e^2 sqrt(n)
square: d2E/dshear2 = -0.14624, phonon -0.14628, d2E/dstretch2 = 2.53552 e^2 sqrt(n)
triangular mean trace = 8.89276, sum 1/R^3 = 8.89275 n^(3/2)
lowest eigenvalue on the mesh: triangular 0.00121, square -0.54897 e^2 n^(3/2)
triangular zero-point*rs^1.5 = 1.62738 Ry, mesh shift 24->48 -4.1e-05 Ry
example: n = 1.0e+11 cm^-2, m* = 0.7 m_e, kappa = 4.5, T = 0.1 K
effective Bohr radius = 0.3402 nm, effective Ry = 470.32 meV
triangular spacing = 33.98 nm, rs = 52.45
triangular energy = -19.8385 meV per electron
square energy = -19.7335 meV per electron
gap = 0.1051 meV = 1.219 K
triangular zero-point energy = 2.015 meV
thermal energy kT = 0.00862 meV
classical coupling e^2 sqrt(pi n)/(kappa kT) = 2081
free-sheet Fermi energy (degeneracy 2) = 0.342 meV
polarizability length r0 = 5.0 nm, r0/kappa = 1.111 nm
gap change by layer polarizability = -8.55e-04 meV
gap change by gate at 30 nm = -5.80e-05 meV
impurity at 30 nm: variation over one spacing = 3.61 meV
all tests passed
```
